\section*{Trace, occupations and energy bound of the superposed atomic density matrix}

\section{The problem}

A self-consistent-field calculation on a molecule can be started from a superposition of atomic densities (SAD). Let $D$ be the spin-summed density matrix in a real, linearly independent basis $\{\chi_\mu\}$ centred on the atoms, so that the electron density is $\rho=\sum_{\mu\nu}D_{\mu\nu}\chi_\mu\chi_\nu$, and let $S_{\mu\nu}=\langle\chi_\mu|\chi_\nu\rangle$. For two atoms $A$ and $B$ the SAD matrix is
\begin{equation}
D=\begin{pmatrix}D_A&0\\0&D_B\end{pmatrix},
\label{sad}
\end{equation}
where $D_A$ and $D_B$ describe neutral, spherically averaged atoms with equal spin-up and spin-down parts. Their orbital occupations lie between 0 and 2 and may be fractional. A closed-shell determinant has $\mathrm{Tr}\,DS=N$ and $DSD=2D$; the latter is idempotency in the spin-summed normalization.

\begin{enumerate}
\item Find $\mathrm{Tr}\,DS$ for the SAD matrix.
\item Find the conditions under which it is idempotent.
\item Compute its occupation spectrum for N$_2$ in the minimal basis STO-3G at a bond length of 1.10~\AA.
\item Decide whether its Hartree--Fock energy is an upper bound to the ground-state energy in the same basis, and which property of $D$ decides this.
\end{enumerate}

Atomic units are used in the algebra, eV and \AA{} for numbers.

\section{Hints}

\begin{enumerate}
\item In the trace, ask which blocks of $S$ meet a nonzero block of $D$.
\item Change to orbitals that are orthonormal within each atom and diagonalize $D_A$ and $D_B$. All that remains of $S$ is then the overlap between the atoms.
\item The matrices $XX^T$ and $X^TX$ have the same nonzero eigenvalues. For N$_2$, use inversion symmetry.
\item Write the energy as a function of the occupations of natural spin orbitals. Move a little charge from one orbital to another and look at the sign of the quadratic term. Ask where the argument uses the Pauli limits on the occupations.
\end{enumerate}

\section{Solution}

\subsection{Trace}

The trace is $\sum_{\mu\nu}D_{\mu\nu}S_{\nu\mu}$. The interatomic blocks of $S$ are multiplied by the zero blocks of $D$, so
\begin{equation}
\mathrm{Tr}\,DS=\mathrm{Tr}\,D_AS_{AA}+\mathrm{Tr}\,D_BS_{BB}=N_A+N_B=N .
\end{equation}
This holds at any distance. It requires that the atomic electron numbers add up to that of the molecule; neutral atoms do not give the right trace for a molecular ion.

\subsection{Idempotency}

On each atom choose orthonormal orbitals that diagonalize the atomic density matrix, and include the empty ones. Their coefficients form an invertible, block-diagonal matrix $T$, and
\begin{equation}
D=TfT^T,\qquad
\tilde S=T^TST=\begin{pmatrix}1&s\\s^T&1\end{pmatrix}.
\end{equation}
Here $f$ is the diagonal matrix of atomic occupations and $s_{ab}=\langle a|b\rangle$ for $a$ on $A$ and $b$ on $B$. Then $DSD-2D=T(f\tilde Sf-2f)T^T$. Since $T$ is invertible, $D$ is idempotent if and only if the bracket vanishes. Its blocks are
\begin{equation}
(f\tilde Sf-2f)_{AA}=f_A^2-2f_A,\qquad
(f\tilde Sf-2f)_{AB}=f_A\,s\,f_B .
\label{blocks}
\end{equation}
The first block vanishes when every $f_a$ is 0 or 2, and likewise on $B$. The second vanishes when $f_as_{ab}f_b=0$ for every pair, that is, when no occupied orbital of one atom overlaps an occupied orbital of the other. Both conditions are needed. Nitrogen, with three electrons spread over three $2p$ orbitals, violates the first at every distance.

The traced defect separates the two causes:
\begin{align}
\Delta&=\mathrm{Tr}(2DS-DSDS)
=2\sum_i f_i-\sum_{ij}f_i\tilde S_{ij}f_j\tilde S_{ji}\nonumber\\
&=\sum_i f_i(2-f_i)-2\sum_{a\in A,\,b\in B}f_af_bs_{ab}^2 .
\label{defect}
\end{align}
The terms $i=j$ gave $f_i^2$, different orbitals on the same atom gave nothing, and each interatomic pair occurs twice. The two parts have opposite signs and can cancel, so $\Delta=0$ would not prove idempotency.

\subsection{Occupations}

The occupations $n_k$ of the natural orbitals are the eigenvalues of $S^{1/2}DS^{1/2}$. With $X=S^{1/2}Tf^{1/2}$ this matrix is $XX^T$, so its nonzero eigenvalues are those of
\begin{equation}
M=X^TX=f^{1/2}\tilde Sf^{1/2}.
\label{M}
\end{equation}
No occupation is negative, because $XX^T$ is positive semidefinite. The upper limit is another matter. Let $a$ be a filled orbital, $f_a=2$, that overlaps an occupied orbital $b$ of the other atom. The corresponding $2\times2$ part of $M$ has diagonal elements $2$ and $f_b$ and off-diagonal element $m=\sqrt{2f_b}\,s_{ab}\neq0$. Its larger eigenvalue is
\begin{equation}
\frac{2+f_b}{2}+\sqrt{\Big(\frac{2-f_b}{2}\Big)^2+m^2}
>\frac{2+f_b}{2}+\frac{2-f_b}{2}=2 .
\end{equation}
The largest eigenvalue of a symmetric matrix is the maximum of its Rayleigh quotient, so it is at least as large as that of any principal submatrix. Hence $n_{\max}>2$: the SAD matrix puts more than two electrons into one spatial orbital.

\subsection{The spectrum of N\texorpdfstring{$_2$}{2}}

STO-3G gives each nitrogen atom two $s$ functions and three $p$ functions. The configuration $1s^22s^22p^3$ fills the whole $s$ space and puts one electron in each $p$ function. For any orthonormal pair of $s$ orbitals with coefficients $C$, the condition $C^TS_{ss}C=1$ gives $CC^T=S_{ss}^{-1}$. The $s$ block of $D_A$ is therefore $2S_{ss}^{-1}$, whatever the mixing of $1s$ and $2s$, and no atomic iteration is needed. Below, $1s$ is the first basis function and $2s$ is the second orthogonalized to it.

With $B$ on the positive $z$ side of $A$ and parallel $p$ axes, the overlaps $\langle A|B\rangle$ are
\begin{align*}
\langle1s|1s\rangle&=0.00001,&\langle1s|2s\rangle&=0.05223,&\langle1s|2p_z\rangle&=-0.08469,\\
\langle2s|2s\rangle&=0.44629,&\langle2s|2p_z\rangle&=-0.43283,&\langle2p_z|2p_z\rangle&=-0.31931,
\end{align*}
and $s_\pi=\langle2p_x|2p_x\rangle=0.27914$, with the same value for $2p_y$. An $s$--$p_z$ overlap changes sign when the two orbital types exchange atoms.

For each $\pi$ direction, $M$ is a $2\times2$ matrix with diagonal elements 1 and off-diagonal element $s_\pi$. Its eigenvalues are
\begin{equation}
n_{\pi_u}=1+s_\pi=1.27914,\qquad n_{\pi_g}=1-s_\pi=0.72086,
\end{equation}
each occurring twice.

For the $\sigma$ orbitals, inversion maps $a$ on $A$ to $P_aa$ on $B$, with $P=\mathrm{diag}(1,1,-1)$ in the order $1s,2s,2p_z$. Insert the vector $(x,\pm Px)$ in $M$. The upper half of the result is $fx\pm f^{1/2}sf^{1/2}Px$. Diagonal matrices commute, so this is $M_\pm x$ with
\begin{equation}
M_\pm=f^{1/2}(1\pm sP)f^{1/2},
\end{equation}
where $f=\mathrm{diag}(2,2,1)$ and the plus sign belongs to $\sigma_g$. For example, the $2s,2s$ element of $M_+$ is $2(1+0.44629)=2.8926$, and its $2s,2p_z$ element is $\sqrt2\times0.43283=0.6121$. In full,
\begin{equation}
M_+=\begin{pmatrix}2.0000&0.1045&0.1198\\0.1045&2.8926&0.6121\\0.1198&0.6121&1.3193\end{pmatrix},
\end{equation}
\begin{equation}
M_-=\begin{pmatrix}2.0000&-0.1045&-0.1198\\-0.1045&1.1074&-0.6121\\-0.1198&-0.6121&0.6807\end{pmatrix}.
\end{equation}
Numerical diagonalization gives
\begin{align}
\sigma_g:&\quad 3.1197,\;1.9901,\;1.1021,\\
\sigma_u:&\quad 2.0147,\;1.5418,\;0.2317 .
\end{align}
The sums are $6.2119$ and $3.7881$, equal to the traces of the two matrices. With the four $\pi$ electrons they make 14. The trace is right although two occupations break the Pauli limit, by $1.1197+0.0147=1.134$ electrons in all. The large violation is in $\sigma_g$, where the diagonal element of the in-phase $2s$ pair is already $2(1+s_{2s,2s})$. It is not peculiar to the minimal basis: with self-consistent averaged atoms in 6-31G, cc-pVDZ or cc-pVTZ the largest occupation is 3.17 to 3.18.

In equation~(\ref{defect}) the fractional part is $6\times1\times(2-1)=6$, from six singly occupied $p$ orbitals. The sum in the overlap part is
\begin{align*}
&8(0.05223)^2+4(0.08469)^2+4(0.44629)^2\\
&\quad+4(0.43283)^2+(0.31931)^2+2(0.27914)^2=1.854,
\end{align*}
where the mixed pairs count twice. Hence $\Delta=6-2(1.854)=2.29$. At 10~\AA{} the overlap part is gone and $\Delta=6.00$: the matrix is still not idempotent, but its occupations tend to the atomic values 2 and 1, which are allowed.

\subsection{When the energy is an upper bound}

Let $D^\sigma$ be the density matrix of spin $\sigma$, with $D=D^\uparrow+D^\downarrow$. Define $J[D]_{\mu\nu}=\sum_{\lambda\kappa}(\mu\nu|\lambda\kappa)D_{\lambda\kappa}$ and $K[D]_{\mu\nu}=\sum_{\lambda\kappa}(\mu\lambda|\nu\kappa)D_{\lambda\kappa}$. The Hartree--Fock functional is
\begin{equation}
E=E_{nn}+\mathrm{Tr}\,hD+\tfrac12\mathrm{Tr}\,DJ[D]-\tfrac12\sum_\sigma\mathrm{Tr}\,D^\sigma K[D^\sigma],
\label{hf}
\end{equation}
where $E_{nn}$ is the nuclear repulsion and $h$ the one-electron Hamiltonian. For spin-averaged SAD, $D^\sigma=D/2$. In the natural spin orbitals of $D^\sigma$, with occupations $n_i$ summing to $N$,
\begin{equation}
E=E_{nn}+\sum_in_ih_i+\tfrac12\sum_{ij}n_in_jW_{ij}.
\end{equation}
Here $W_{ij}=J_{ij}$ for opposite spins and $W_{ij}=J_{ij}-K_{ij}$ for equal spins, with $J_{ij}=(ii|jj)$ and $K_{ij}=(ij|ij)$. Thus $W_{ii}=0$. Also $W_{ij}\ge0$, since $J_{ij}$ is a repulsion between two positive densities and
\begin{equation}
J_{ij}-K_{ij}=\frac12\iint\frac{[\phi_i(\mathbf r)\phi_j(\mathbf r')-\phi_j(\mathbf r)\phi_i(\mathbf r')]^2}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r'\ge0 .
\end{equation}

Move an amount $\delta>0$ from orbital $j$ to orbital $i$. With $g_i=\partial E/\partial n_i=h_i+\sum_kW_{ik}n_k$,
\begin{align}
\Delta E&=\delta(g_i-g_j)+\tfrac12\delta^2(W_{ii}+W_{jj}-2W_{ij})\nonumber\\
&=\delta(g_i-g_j)-\delta^2W_{ij}.
\label{move}
\end{align}
Suppose that all $n_i$ lie in $[0,1]$. Take two fractional ones, labelled so that $g_i\le g_j$, and choose $\delta=\min(1-n_i,n_j)$. The energy does not rise, and at least one of the two occupations becomes 0 or 1. Repeat. A single fractional occupation cannot be left over, because the sum is an integer. The end point is a determinant, whose energy is an expectation value of the Hamiltonian. Therefore
\begin{equation}
0\le n_i\le1\ \text{for all }i\quad\Longrightarrow\quad E\ge E_{\mathrm{det}}\ge E_{\mathrm{FCI}},
\label{bound}
\end{equation}
where $E_{\mathrm{FCI}}$ is the lowest full-CI energy for $N$ electrons in the same basis. A transfer may change the total $S_z$, so the lowest state of any spin is meant. Nor need the determinant be closed-shell, so the argument gives no bound by the restricted Hartree--Fock (RHF) energy.

Non-idempotency by itself thus does not remove the upper bound. What removes the guarantee is an occupation above 1 per spin orbital, or above 2 per spatial orbital when the spins are averaged. Such an occupation must be lowered to reach a determinant, and this may be an uphill move.

\subsection{The energies of N\texorpdfstring{$_2$}{2}}

Insert (\ref{sad}) in (\ref{hf}) and collect the terms by atom:
\begin{equation}
E_{\mathrm{SAD}}=E_A+E_B+E_{\mathrm{es}}+E_x,\qquad
E_x=-\sum_\sigma\mathrm{Tr}\,D_A^\sigma K[D_B^\sigma].
\label{parts}
\end{equation}
$E_{\mathrm{es}}$ is the classical interaction of the two atomic charge distributions, nuclei included. In $E_x$ the factor $\tfrac12$ was cancelled by the two equal cross terms. It is not positive, because it is minus a sum of occupations times self-repulsions $(ab|ab)$. No term charges for making the orbitals of the two atoms orthogonal. At 1.10~\AA,
\begin{equation}
E_{\mathrm{SAD}}=-2889.045-14.595-24.303=-2927.943\ \text{eV},
\end{equation}
or $-107.5999$ hartree. Full CI gives $-2929.418$~eV ($-107.6541$ hartree) and RHF $-2925.129$~eV. The SAD energy is 2.81~eV below RHF but 1.475~eV above full CI. At this distance and in this basis it happens to respect the bound that it is not obliged to respect. The margin is accidental: at 1.085~\AA{} the SAD energy is already 0.45~eV below full CI, and at 1.10~\AA{} it lies about 1.9~eV below the coupled-cluster CCSD(T) energy in 6-31G and about 2.4~eV above it in cc-pVDZ. Other distances settle the question:

\begin{center}
\begin{tabular}{ccc}
$R$ (\AA) & $n_{\max}$ & $E_{\mathrm{SAD}}-E_{\mathrm{FCI}}$ (eV)\\
0.80 & 3.52 & $-60.7$\\
1.10 & 3.12 & $1.5$\\
1.50 & 2.60 & $27.8$
\end{tabular}
\end{center}

At 0.80~\AA{} the SAD energy is far below the lowest energy any 14-electron state can have in this basis. By (\ref{bound}), this would be impossible with allowed occupations. The answer to the last question is that the SAD energy is not variational, and that the excess occupations are the reason.

The remedy is to build the Fock matrix $F=h+J[D]-\tfrac12K[D]$ from the SAD matrix, diagonalize it once and fill the seven lowest orbitals. The new matrix is $2CC^T$ with $C^TSC=1$, which is idempotent. Its energy is 0.003~eV above RHF. So small a gap is particular to the minimal basis; in 6-31G, cc-pVDZ and cc-pVTZ it is 0.23 to 0.29~eV. An iteration that prints the SAD energy first can therefore show a rise at the next line, here by 2.82~eV and by 6 to 9~eV in those larger bases, without any fault in the procedure.

\section{Variation 1: atoms with opposite spins}

Keep the same $D$, but give atom $A$ the spin-up configuration $1s\,2s\,2p^3$ and the spin-down configuration $1s\,2s$, and reverse the spins on $B$. Is the energy at 1.10~\AA{} now bounded?

Each atomic spin block has occupations 0 and 1 and is idempotent, so overlap is the only source of non-idempotency left. The argument below (\ref{M}), with 1 in place of 2, gives a spin-orbital occupation above 1; the largest is 1.63. To compare energies, write $D^{\uparrow,\downarrow}=(D\pm m)/2$. The terms linear in $m$ cancel in the spin sum, and
\begin{equation}
-\tfrac12\sum_\sigma\mathrm{Tr}\,D^\sigma K[D^\sigma]
=-\tfrac14\mathrm{Tr}\,DK[D]-\tfrac14\mathrm{Tr}\,mK[m].
\end{equation}
The last trace is $\iint m(\mathbf r,\mathbf r')^2/|\mathbf r-\mathbf r'|\,d\mathbf r\,d\mathbf r'>0$, so splitting the spins lowers the energy. The parts in (\ref{parts}) become
\begin{equation}
-2923.537-14.595-19.336=-2957.47\ \text{eV},
\end{equation}
which is 28.05~eV below full CI. The atoms gain 34.49~eV and the cross exchange loses 4.97~eV. In the spin-averaged matrix the high energy of the averaged atoms had hidden the violation at this distance.

\section{Variation 2: fractional but allowed occupations}

Replace the atomic orbitals by the symmetrically orthogonalized set $C=T\tilde S^{-1/2}$ and keep the occupations $f$. Is the energy of $D'=CfC^T$ bounded?

Since $C^TSC=\tilde S^{-1/2}\tilde S\tilde S^{-1/2}=1$, the occupations of $D'$ are the $f_i$ themselves, 2 and 1. Then $D'SD'=Cf^2C^T\neq2D'$: the matrix is not idempotent, but it is allowed, and (\ref{bound}) applies. Its energy is 96.6~eV above full CI. Orthogonalization at fixed occupations has thus raised the energy by $96.637-1.475=95.162$~eV, a cost absent from (\ref{parts}).

Each of the six $p$-type orbitals holds half an electron per spin, which makes twelve half-filled spin orbitals. Every transfer empties one and fills another, so six transfers lead to a determinant. Taking the steepest pair each time gives no rise at any step. The derivatives $g_i$ of the half-filled spin orbitals start out equal within the set of eight $\pi$-type and within the set of four $\sigma$-type orbitals, so the steepest pair is not unique, and the end point depends on how ties are broken: determinants at 59.6, 61.0 and 62.3~eV above full CI occur, with $|S_z|=3$, 0 and 2. The one at 59.6~eV fills all ten orbitals of one spin and four of the other. Its spin sets a floor: the lowest full-CI state with $|S_z|=3$ is 41.1~eV above the ground state, and optimizing the orbitals brings the determinant down only to 41.3~eV. With the orbitals $C$ held fixed, the end points of smaller $|S_z|$ lie no lower. This illustrates the remark below (\ref{bound}) that transfers may change $S_z$. The bound holds in every case.

\section*{Table of computed values}
\begin{verbatim}
N2 STO-3G, bond length: 1.10 angstrom
Tr(DS): 14.000000 electrons; grid integral: 14.00000
overlap <1s A|1s B>: 0.00001 (no unit)
overlap <1s A|2s B>: 0.05223 (no unit)
overlap <1s A|2pz B>: -0.08469 (no unit)
overlap <2s A|2s B>: 0.44629 (no unit)
overlap <2s A|2pz B>: -0.43283 (no unit)
overlap <2pz A|2pz B>: -0.31931 (no unit)
overlap <2px A|2px B>: 0.27914 (no unit)
all SAD occupations (electrons):
  3.11966 2.01466 1.99012 1.54178 1.27914
  1.27914 1.10212 0.72086 0.72086 0.23167
sigma_g (electrons): 3.11966 1.99012 1.10212
sigma_u (electrons): 2.01466 1.54178 0.23167
pi_u, twice: 1.27914 electrons
pi_g, twice: 0.72086 electrons
sum of excess above 2: 1.13432 electrons
Tr(2DS-DSDS): 2.29122 (no unit)
  fractional part: 6.00000; overlap part: -3.70878
  the same trace at 10 angstrom: 6.00000
norm of DSD-2D, atomic-orbital projection: 6.40922
largest spin-up occupation, spin-split SAD: 1.63127
full CI energy: -2929.418 eV = -107.654122 hartree
RHF energy: -2925.129 eV
spin-averaged SAD energy: -2927.943 eV = -107.599932 hartree
spin-split SAD energy: -2957.469 eV = -108.684974 hartree
spin-averaged parts (eV): atoms -2889.045,
  electrostatic -14.595, cross exchange -24.303
spin-split parts (eV): atoms -2923.537,
  electrostatic -14.595, cross exchange -19.336
energies relative to full CI (eV):
  RHF: 4.289
  spin-averaged SAD: 1.475
  spin-split SAD: -28.051
  first diagonalized guess: 4.292
  legal non-idempotent matrix: 96.637
  determinant reached from it: 59.636
occupation transfers to reach the determinant: 6
scan: R (angstrom), largest occupation (electrons),
  then averaged SAD, split SAD, RHF minus full CI (eV)
  0.80 3.51569 -60.712 -86.089 2.327
  1.10 3.11966 1.475 -28.051 4.289
  1.50 2.59908 27.841 -4.957 8.413
\end{verbatim}
